High-Level Injection: Doubled Base Diffusivity and Falling Bipolar Gain

**1. Form of the result**

Consider a uniform npn base of neutral width W, with electron density n0 at its emitter edge and practically none at its collector edge. When n0 far exceeds the density of ionized acceptors, neutrality makes the hole density nearly equal to the electron density. The doping then drops out, and n0 is the only density left. The neutral transport equations also keep their form when all densities and currents are multiplied by the same factor, so the current is proportional to n0. With an electron diffusivity D_n in cm²/s, the collector current density must have the form

J_C = c q D_n n0/W,

where q is the elementary charge and c is a pure number.

Hole injection into the emitter follows the product of hole and electron densities at the base edge, here n0². Write it as J_B = q h n0², where h has the unit cm⁴/s. Substituting n0 = J_C W/(c q D_n) gives the gain

β = J_C/J_B = c² q D_n²/(W² h J_C).

Scaling thus fixes the inverse dependence on J_C but not c. Ordinary diffusion alone would give c = 1. The transport equations below give c = 2.

**2. Assumptions and signs**

The treatment is one-dimensional and steady, with Boltzmann statistics and constant mobilities. The x axis points from the emitter edge, x = 0, to the collector edge, x = W. The collector junction is reverse biased, so n(W) = 0 is used. Electrons move towards +x; their electrical current is therefore J_n = −J_C, with J_C positive. A prime denotes d/dx, and V_T = kT/q.

Base recombination is neglected, so J_C is the same at every x. The base contact supplies holes from the side, and the vertical hole current is taken as zero. Section 7 sizes both approximations.

**3. The effective diffusivity**

The hole current is

J_p = q μ_p p E − q D_p p′.

Set J_p = 0 and use D_p = μ_p V_T:

E = V_T p′/p.

The hole density falls towards the collector, so p′ and E are negative. The force on an electron, −qE, points towards the collector and assists diffusion. Inserting this field in the electron current, with D_n = μ_n V_T, gives

J_n = q μ_n n E + q D_n n′
= q D_n (n′ + n p′/p).

In a neutral uniform base p depends on x only through n, so p′ = (dp/dn) n′. Hence

J_C = −q D_eff n′,

D_eff/D_n = 1 + (n/p)(dp/dn) = 1 + d ln p/d ln n.

The first term is diffusion and the second is drift. The microscopic diffusivity D_n has not changed.

Aluminium acceptors in silicon carbide are only partly ionized at room temperature, so the relation between p and n must include their occupation. For N acceptors per unit volume,

p = n + N K/(K+p), K = (N_V/4) exp(−E_A/kT),

where N_V is the valence-band effective density, E_A the ionization energy and 4 the acceptor degeneracy factor. Differentiating n = p − NK/(K+p) gives

dn/dp = 1 + NK/(K+p)²,

D_eff/D_n = 1 + (n/p)/[1 + NK/(K+p)²].

At low injection n/p → 0, and the ratio tends to 1. At high injection n/p → 1 and NK/(K+p)² → 0, so it tends to 2. Full ionization is the limit K → ∞, where p = n + N and

D_eff/D_n = 1 + n/(n+N) = (2n+N)/(n+N).

The factor 2 belongs to zero hole current. A neutral plasma with n = p and zero total current behaves differently. There J_n + J_p = 0 gives E = (D_p−D_n)n′/[(μ_n+μ_p)n], and the electron current becomes

J_n = q n′ (D_n μ_p + D_p μ_n)/(μ_n+μ_p)
= q n′ 2D_nD_p/(D_n+D_p).

This ambipolar diffusivity must not replace 2D_n in the transistor base.

**4. Integration across the base**

Define the transport density S = J_C W/(q D_n). Integrating J_C = −qD_n(n′ + n p′/p) from 0 to W, with n(W) = 0, gives

S = n0 + ∫ (n/p) dp, from p_B to p0.

Here p0 = p(0), and p_B is the hole density at n = 0, given by p_B² + K p_B = NK. The minus sign has been absorbed by reversing the limits. From the ionization relation,

n/p = 1 − NK/[p(K+p)]
= 1 − N[1/p − 1/(K+p)].

The integral is then elementary:

S = n0 + p0 − p_B − N ln{p0(K+p_B)/[p_B(K+p0)]}.

For K → ∞, p_B = N and p0 = n0 + N, so

S = 2n0 − N ln(1+n0/N).

At small n0 the logarithm is approximately n0/N, giving S = n0. At large n0 it grows more slowly than n0, giving S/n0 → 2. This is the number c = 2 left open in Section 1.

**5. Emitter injection and gain**

With nearly flat quasi-Fermi levels across the emitter junction, the product pn is continuous apart from a change in intrinsic density. Let r be the squared ratio of emitter to base intrinsic density. An emitter with electron density n_E, itself at low injection, then has the edge hole density

p_E = r p0 n0/n_E.

In a transparent emitter of width W_E, holes cross without recombining and their density falls linearly to nearly zero at the ohmic contact. Their current magnitude is

J_B = q D_pE p_E/W_E = q h p0 n0,

h = r D_pE/(n_E W_E),

where D_pE is the emitter hole diffusivity. If this is the whole base current,

β = J_C/(q h p0 n0).

A second form shows why the gain falls. Multiply the electron equation by p:

J_C p = −q D_n (p n′ + n p′) = −q D_n (pn)′.

Integration gives J_C ∫p dx = q D_n p0 n0, and therefore

β = D_n/(h ∫p dx).

For fixed D_n and h, the gain is inversely proportional to the number of holes per unit area of base. At low injection this number is p_B W, giving the constant gain

β_low = D_n/(W h p_B).

At high injection p ≈ n, and constant D_eff makes n linear in x. The integral becomes n0W/2. With n0 = J_C W/(2qD_n),

β = 2D_n/(h W n0) = 4qD_n²/(W² h J_C).

The extra holes required by neutrality cause the fall. The field alone does not cause it: omitting the field while keeping p0 ≈ n0 gives c = 1 and still leaves β ∝ 1/J_C. At fixed high-injection current, the field halves n0 and raises the gain fourfold.

The approach to the inverse law also follows in closed form. Since dS/dn0 = D_eff(n0)/D_n,

d ln S/d ln n0 = (n0/S) D_eff(n0)/D_n.

The edge product obeys

d ln(p0n0)/d ln n0 = 1 + d ln p0/d ln n0 = D_eff(n0)/D_n.

Dividing the second relation by the first gives d ln(p0n0)/d ln J_C = S/n0 at fixed W and D_n. Thus

d ln β/d ln J_C = 1 − S/n0.

S/n0 is the average of D_eff/D_n over electron densities from 0 to n0. The exponent reaches −1 only as this average reaches 2, which happens later than the doubling at the emitter edge.

The base transit time, electron charge divided by current, changes as well. In both limits the profile is linear and the charge is q n0W/2. Division by J_C = qD_n n0/W gives W²/(2D_n) at low injection; division by twice that current gives W²/(4D_n) at high injection.

**6. A 4H-SiC example**

The following rough parameters describe a silicon carbide power transistor at 300 K: W = 1 µm, N = 2×10¹⁷ cm⁻³, E_A = 0.20 eV and N_V = 2.5×10¹⁹ cm⁻³. They give K = 2.73×10¹⁵ cm⁻³ and p_B = 2.20×10¹⁶ cm⁻³, so about 11 % of the acceptors are ionized at equilibrium. An electron mobility of 500 cm²/Vs gives D_n = 12.93 cm²/s.

The emitter has n_E = 10¹⁹ cm⁻³, W_E = 0.5 µm and D_pE = 1.293 cm²/s. Gap narrowing of 50 meV gives r = 6.92, hence

h = 6.92 × 1.293/(10¹⁹ × 0.5×10⁻⁴)
= 1.79×10⁻¹⁴ cm⁴/s.

The low-current gain without recombination is 328. At higher currents the formulas give:

J_C (A/cm²) | edge D_eff/D_n | β | exponent
100 | 1.11 | 310 | −0.05
1000 | 1.62 | 210 | −0.36
5000 | 1.95 | 87 | −0.73
10000 | 1.98 | 50 | −0.84

At 5000 A/cm², S = 2.414×10¹⁷ cm⁻³, n0 = 1.397×10¹⁷ cm⁻³ and p0 = 1.434×10¹⁷ cm⁻³. The base current is

J_B = q × 1.788×10⁻¹⁴ × 1.434×10¹⁷ × 1.397×10¹⁷
= 57.4 A/cm²,

so β = 5000/57.4 = 87. The exponent is 1 − 2.414/1.397 = −0.73. The effective diffusivity at the emitter edge is nearly 2D_n, but the inverse law is not yet fully developed. Its asymptote gives 120 at this current, 37 % above the gain of the full formula. The transit time is 240 ps, between the limits of 387 and 193 ps.

Removing the field at the same current, while keeping neutrality, lowers the gain to 30. The field therefore gives a factor of 2.9 here, against the asymptotic factor of four.

Assuming full ionization, with the other parameters fixed, lowers the gain to 24. The equation 2y − ln(1+y) = S/N = 1.207, with y = n0/N, gives y ≈ 0.93. Then n0 ≈ 1.9×10¹⁷ and p0 ≈ 3.9×10¹⁷ cm⁻³. Their product, and with it J_B, is about 3.6 times larger. The onset of high injection must therefore be judged against the ionized density, not the chemical doping.

A numerical solution of Poisson's equation with carrier drift and diffusion tested the result without assuming neutrality or D_eff. It covered the emitter, junction and base, with one hole quasi-Fermi level throughout the base. For a 5 µm base with 10¹⁵ cm⁻³ fully ionized acceptors and n0 = 2×10¹⁷ cm⁻³, set through the pn product, it gave S/n0 = 1.98. Drift carried 0.498 of the current at mid-base. Between n0 = 10¹⁷ and 2×10¹⁷ cm⁻³ the gain exponent was −0.97. For the 1 µm example it gave β = 87.9 at 5025 A/cm², against 86.8 from the neutral-base formula.

**7. Limits of use**

*Recombination.* With an assumed base lifetime of 100 ns, the gain is 144 at 100 A/cm² and 72 at 5000 A/cm². At the lower current more than half of the base current is then recombination, so the device is not emitter-injection limited there. At the higher current the share is about 17 %. An emitter hole lifetime of 10 ns would raise the injected hole current by 6 %.

*Vertical hole current.* Keeping J_p adds J_p/(q μ_p p) to the field and (μ_n n/μ_p p)J_p to the electron current. Holes flow towards the emitter, so J_p has the same sign as J_n and assists transport. If its magnitude rises linearly from zero at the collector edge to J_B at the emitter edge, and the base hole mobility is 80 cm²/Vs, the gain becomes 92 instead of 87.

*Mobility.* The electron mobility is a rough input, and D_n is proportional to it. A 10 % lower D_n at fixed J_C and h lowers the gain from 87 to 73. At fixed J_C and h the gain varies locally as D_n to the power S/n0, which is 1.73 here and approaches 2 only in the high-injection limit. The constant D_n also leaves out electron–hole scattering. Electrons moving past the holes lose momentum to them and drag them towards the collector. Zero hole current then requires an extra field that holds the holes back, and this field also pushes the electrons forward. If μ_eh is the electron mobility that scattering by holes alone would allow, the force balance replaces 1/μ_n by 1/μ_n + (1 − n/p)/μ_eh. The added friction thus cancels as n approaches p. A rough estimate uses a carrier–carrier scattering formula for silicon, μ_eh = 2×10¹⁷ T^(3/2)/{√(np) ln[1 + 8.28×10⁸ T² (np)^(−1/3)]} in cm²/Vs, with T in K and densities in cm⁻³. It changes the gain at 5000 A/cm² only from 87 to about 84, with an exponent of −0.72; scattering twice as strong would give about 81. Treating the holes as fixed scatterers would omit the extra field and wrongly give a gain of about 59 and an exponent of about −1.06. Any other dependence of D_n on density would still change the gains in Section 6.

*Emitter degeneracy.* The emitter electron density is more than half the conduction-band effective density of 4H-SiC, roughly 1.8×10¹⁹ cm⁻³, so Boltzmann statistics overstate the injected hole density. At the same n_E and gap narrowing, Fermi–Dirac statistics lower h by about 18 % and raise the gain at 5000 A/cm² from 87 to about 106. The values in Section 6 omit this correction; they apply as they stand only if the 50 meV is read as an apparent narrowing that already includes degeneracy. The dependence of gain on J_C is unchanged.

*Collector.* At an electron velocity of 2×10⁷ cm/s, the density at the collector edge is 1.1 % of n0, and this edge density alone lowers the gain by about 1 %. Velocity saturation also reduces the mobility in the part of the base next to the collector. With a local velocity–field curve the gain at 5000 A/cm² falls from 87 to between 80 and 86, depending on the curve, while the exponent stays between −0.73 and −0.75. For 10¹⁶ cm⁻³ collector donors, the current scale q v N_D for base widening is 32 kA/cm² if electrons move at saturated velocity. With 20 V across the drift region described next, the field is too low for that, and widening can begin at roughly 13–23 kA/cm², depending on the velocity–field curve, still well above the main current density. A 10 µm drift region with mobility 900 cm²/Vs would drop about 3.5 V over its full length if its donors were fully ionized and its mobility stayed constant. Velocity saturation and incomplete ionization can raise this to about 4–5 V, still well below the assumed 20 V collector bias. At lower bias or lighter collector doping the base can widen, and the present formula no longer describes the gain.

*Lateral voltage.* For a 4 µm emitter stripe contacted on both sides and a base hole mobility of 80 cm²/Vs, uniform base current gives a drop of 10.8 mV from edge to centre; this estimate is inversely proportional to the hole mobility. Since d ln(p0n0) = dV/V_T, the local current changes by d ln J_C = (n0/S)dV/V_T. With V_T = 25.85 mV, the centre carries about one fifth less current than the edge. At fixed current densities and base sheet resistance the estimated drop grows as the square of stripe width, so wide stripes need a two-dimensional calculation.

*Comparison with real devices.* The doping, base width and mobilities are in the rough range of 4H-SiC power transistors. The main current density is far above typical continuous operation, which is of order hundreds of A/cm², and the 4 µm stripe is narrow. At 20 V the dissipation is 100 kW/cm², so the example represents a short pulse; a surface-source estimate gives 13 K of heating in 100 ns. This overstates the rise, because most of the heat is released in the buried collector junction; placing the heat there and in the drift region gives roughly 7 K. Real devices also break the assumption of negligible recombination. The assumed base lifetime moves the main gain from 87 to 72, and surface recombination, not included, would lower it further. These are model values, not measured gains.

*Temperature.* At 450 K the equilibrium hole density rises to 8.7×10¹⁶ cm⁻³, about 3.9 times its 300 K value. With D_n, W and h held fixed, β_low would fall by the same factor and high injection would begin at a larger electron density. A design calculation must also supply the temperature dependence of D_n and h.

For implementation, solve the expression for S in Section 4 for n0 at each J_C, obtain p0 from neutrality, and use β = J_C/(q h p0n0). The asymptote is adequate only when S/n0 is very close to 2 and the conditions above hold: with the example's parameters and constant D_n, it is 19 % above the full formula at S/n0 = 1.84 and 6 % above it at 1.94. The second value needs about 29 kA/cm², where base widening already invalidates both formulas for this device. The numerical output gives the remaining values.

Numbers as computed

```
T 300 K; kT/q 25.85 mV; base width 1.0 um
Acceptors 2.0e+17 cm^-3; ionization energy 0.20 eV
Valence-band density NV 2.5e+19 cm^-3; K 2.729e+15 cm^-3
Base mobilities n,p 500, 80 cm2/Vs
Dn 12.93 cm2/s; equilibrium holes 2.204e+16 cm^-3
Emitter electrons 1.0e+19 cm^-3; width 0.5 um
Emitter hole mobility 50 cm2/Vs; D 1.293 cm2/s
Gap narrowing 50 meV; factor r 6.92
Injection coefficient h 1.788e-14 cm^4/s
Low-current gain, no recombination 328.0
J (A/cm2), n0 (cm^-3), edge Deff/Dn, gain, exponent:
    100 4.580e+15 1.108 310.1 -0.054
    500 1.981e+16 1.412 255.4 -0.218
   1000 3.563e+16 1.624 209.8 -0.355
   5000 1.397e+17 1.950 87.1 -0.729
  10000 2.621e+17 1.985 50.4 -0.842
Main case J 5000 A/cm2; p0 1.434e+17 cm^-3
Main case JW/(qDn) 2.414e+17 cm^-3
Main case base current 57.38 A/cm2
Asymptotic gain at main J 119.7
Gain if fully ionized 24.2
Gain with base field removed 29.7
Transit time 240.3 ps
Transit limits low,high 386.8, 193.4 ps
Device test: low JW/(qDn n0) 1.010
Device test: high JW/(qDn n0) 1.983
Device test: high drift share 0.498
Device test: high gain exponent -0.968
Device test: gain/asymptote 0.979
Full device J 5025 A/cm2; gain 87.9
Neutral-base gain at that J 86.8
Thick-base gain discrepancy 0.08 %
Base lifetime 100 ns; gain with recombination:
  at 100 A/cm2: 143.8
  at 5000 A/cm2: 72.1
Emitter lifetime 10 ns; JB factor 1.064
Gain with vertical hole current 92.1
Gain with Dn lowered 10 % 72.6
Emitter-edge holes/electrons 1.39e-03
Collector-edge n/n0 0.0112
Collector donors 1.0e+16 cm^-3; vsat 2.0e+07 cm/s
Base-widening current scale 32044 A/cm2
Drift region 10 um; mobility 900 cm2/Vs
Ohmic drift voltage 3.47 V; VCB 20 V
Collector field, no built-in voltage 0.273 MV/cm
Emitter stripe 4 um; lateral drop 10.8 mV
Hole degeneracy correction 0.20 %
Pulse 100 ns; surface-source heating 13.2 K
Equilibrium holes at 450 K 8.658e+16 cm^-3
```
